# Locating the Three-Dimensional Anderson Transition with Transfer Matrices: test program

```python
"""
Anderson transition of the 3D tight-binding model with box disorder.
Result under test: the reduced localization length Lambda = xi_M / M of long
M x M bars becomes independent of M at a critical disorder W_c near 16.5 t.
Symbols: t = 1 hopping; W full width of the site-energy box; E energy;
N = M*M channels; gamma smallest positive Lyapunov exponent; xi_M = 1/gamma;
nu exponent of the diverging bulk length, xi ~ |W - W_c|**(-nu).
The last part converts W_c to a hydrogenic donor band with rough SiC values.
"""
import os
os.environ["OPENBLAS_NUM_THREADS"] = "1"
os.environ["OMP_NUM_THREADS"] = "1"
os.environ["MKL_NUM_THREADS"] = "1"
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import curve_fit, brentq
from scipy.spatial import cKDTree
from scipy.special import gamma as gamma_function

rng = np.random.default_rng(20241)


def ring(M):
    one = np.eye(M)
    return np.roll(one, 1, axis=0) + np.roll(one, -1, axis=0)


def lateral_hopping(M):
    return np.kron(ring(M), np.eye(M)) + np.kron(np.eye(M), ring(M))


def transfer_logs(site, M, energy=0.0, columns=None, q=10, seed=1):
    """ln|R_ii| per QR step; site has shape (slices, bars, M*M)."""
    slices, bars, N = site.shape
    columns = N if columns is None else columns
    K = lateral_hopping(M)
    start = np.random.default_rng(seed).normal(size=(bars, 2 * N, columns))
    Q = np.linalg.qr(start)[0]
    current, previous = Q[:, :N], Q[:, N:]
    logs = np.empty((slices // q, bars, columns))
    for block in range(slices // q):
        for n in range(block * q, (block + 1) * q):
            new = (energy - site[n])[:, :, None] * current
            new -= K @ current
            new -= previous
            previous, current = current, new
        Q, R = np.linalg.qr(np.concatenate((current, previous), axis=1))
        logs[block] = np.log(np.abs(np.diagonal(R, axis1=-2, axis2=-1)))
        current, previous = Q[:, :N], Q[:, N:]
    return logs


# ---- clean bar outside its band: exponents known in closed form
logs = transfer_logs(np.zeros((600, 1, 16)), 4, energy=7.0)
clean_numeric = np.sort(logs[30:, 0].mean(axis=0) / 10)
lateral_levels = np.linalg.eigvalsh(lateral_hopping(4))
clean_exact = np.sort(np.arccosh((7.0 - lateral_levels) / 2))
assert np.allclose(clean_numeric, clean_exact, atol=1e-6)
print(f"Clean bar E=7t, smallest gamma: QR {clean_numeric[0]:.6f}, "
      f"formula {clean_exact[0]:.6f} per site")

# ---- interval between QR steps does not matter
test_site = 20.0 * (rng.random((2000, 1, 16)) - 0.5)
gamma_q10 = transfer_logs(test_site, 4, q=10)[:, 0, -1].sum() / 2000
gamma_q2 = transfer_logs(test_site, 4, q=2)[:, 0, -1].sum() / 2000
assert abs(gamma_q10 - gamma_q2) < 1e-4
print(f"W=20t, M=4: gamma with q=10 {gamma_q10:.6f}, "
      f"q=2 {gamma_q2:.6f} per site")

# ---- pairing of exponents; all 2N columns need frequent QR steps
length = 4200
test_site = 16.5 * (rng.random((length, 1, 16)) - 0.5)
all_gamma = transfer_logs(test_site, 4, columns=32, q=3)[:, 0].sum(0) / length
# boundary terms of order one in the logarithms give differences O(1/length)
assert abs(all_gamma[15] + all_gamma[16]) < 20 / length
print(f"W=16.5t, M=4 middle pair: {all_gamma[15]:.4f}, "
      f"{all_gamma[16]:.4f} per site")


# ---- decay of the end-to-end Green function on the same disorder
def green_end_to_end(site):
    """Unit-norm end-to-end block at E=0 and the logarithm of its norm."""
    K = lateral_hopping(4)
    G = np.zeros((16, 16))
    P = np.eye(16)
    log_norm = 0.0
    for energies in site:
        G = np.linalg.inv(-K - np.diag(energies) - G)
        P = P @ G
        size = np.linalg.norm(P)
        P /= size
        log_norm += np.log(size)
    return P, log_norm


short = test_site[:6, 0]
H = np.kron(np.eye(6), lateral_hopping(4)) + np.diag(short.ravel())
H += np.kron(np.eye(6, k=1) + np.eye(6, k=-1), np.eye(16))
direct_block = np.linalg.inv(-H)[:16, -16:]
P, log_norm = green_end_to_end(short)
assert np.allclose(P * np.exp(log_norm), direct_block, rtol=1e-7, atol=1e-10)
gamma_green = -green_end_to_end(test_site[:, 0])[1] / length
gamma_qr = transfer_logs(test_site, 4)[:, 0, -1].sum() / length
assert abs(gamma_green - gamma_qr) < 20 / length
print(f"Same bar, {length} slices: gamma from QR {gamma_qr:.4f}, "
      f"Green function {gamma_green:.4f} per site")


# ---- exact diagonalization of cubes on both sides of the transition
def spacing_ratio(W, L=8, samples=8):
    plane = lateral_hopping(L)
    hop = np.kron(np.eye(L), plane) + np.kron(ring(L), np.eye(L * L))
    ratios = []
    for _ in range(samples):
        levels = np.linalg.eigvalsh(hop + np.diag(W * (rng.random(L**3) - 0.5)))
        gaps = np.diff(levels[3 * L**3 // 8: 5 * L**3 // 8])
        ratios.append(np.minimum(gaps[1:], gaps[:-1])
                      / np.maximum(gaps[1:], gaps[:-1]))
    return np.mean(ratios)


ratio_metal, ratio_insulator = spacing_ratio(10.0), spacing_ratio(40.0)
poisson_ratio = 2 * np.log(2) - 1
assert ratio_metal > 0.50 and ratio_insulator < 0.44
print(f"Mean spacing ratio, 8x8x8 cubes: W=10t {ratio_metal:.3f}, "
      f"W=40t {ratio_insulator:.3f}")
print(f"Spacing ratio of uncorrelated levels: {poisson_ratio:.3f}")

# ---- localization lengths of the bars
disorders = np.arange(13.0, 21.0)
runs = {4: (10, 4200), 6: (5, 4200), 8: (2, 4600)}   # M: (bars per W, slices)
log_lambda, log_error = {}, {}
for M, (copies, slices) in runs.items():
    widths = np.repeat(disorders, copies)
    site = widths[None, :, None] * (rng.random((slices, len(widths), M*M)) - 0.5)
    last = transfer_logs(site, M, seed=M)[20:, :, -1]       # drop 200 slices
    bins = last.reshape(-1, 20, len(disorders), copies).sum(axis=1) / 200
    bins = bins.transpose(1, 0, 2).reshape(len(disorders), -1)
    mean = bins.mean(axis=1)
    error = bins.std(axis=1, ddof=1) / np.sqrt(bins.shape[1])
    log_lambda[M], log_error[M] = -np.log(mean * M), error / mean
    print(f"M={M}: {copies} bars per W, {copies * (slices - 200)} slices used, "
          f"mean error of Lambda {100 * log_error[M].mean():.1f} %")
print("W/t   Lambda(M=4)     Lambda(M=6)     Lambda(M=8)")
for i, W in enumerate(disorders):
    print(f"{W:4.0f}  " + "  ".join(
        f"{np.exp(log_lambda[M][i]):.3f} +- {log_error[M][i] * np.exp(log_lambda[M][i]):.3f}"
        for M in runs))
difference = log_lambda[8] - log_lambda[4]
difference_error = np.hypot(log_error[8], log_error[4])
assert difference[0] > 2 * difference_error[0]
assert difference[-1] < -2 * difference_error[-1]


# ---- finite-size scaling
def scaling(data, Wc, nu, log_c, a1, a2):
    W, M = data
    x = (W - Wc) * (M / 6.0) ** (1 / nu)
    return log_c + a1 * x + a2 * x**2


W_all = np.tile(disorders, len(runs))
M_all = np.repeat(np.array(list(runs), float), len(disorders))
y_all = np.concatenate([log_lambda[M] for M in runs])
s_all = np.concatenate([log_error[M] for M in runs])
fit, cov = curve_fit(scaling, (W_all, M_all), y_all, sigma=s_all,
                     p0=[15.0, 1.3, -0.5, -0.1, 0.0], absolute_sigma=True,
                     maxfev=20000)
fit_error = np.sqrt(np.diag(cov))
Wc, nu = fit[:2]
chi2 = np.sum(((y_all - scaling((W_all, M_all), *fit)) / s_all) ** 2)
freedom = len(y_all) - len(fit)
# neglected corrections to scaling may raise chi2 somewhat above freedom
assert chi2 / freedom < 2.5
flat = np.polyfit(W_all - 16, y_all, 2, w=1 / s_all)
chi2_flat = np.sum(((y_all - np.polyval(flat, W_all - 16)) / s_all) ** 2)
assert chi2_flat > chi2 + 50
# three standard errors plus 0.5 for shifts from small bars and the fit form
assert abs(Wc - 16.5) < 3 * fit_error[0] + 0.5 and fit_error[0] < 0.5
assert nu > 2 / 3 and 1.1 < nu < 2.2
print(f"Fit: W_c = {Wc:.2f} +- {fit_error[0]:.2f} t")
print(f"Fit: nu = {nu:.2f} +- {fit_error[1]:.2f}")
print(f"Fit: Lambda_c = {np.exp(fit[2]):.3f} +- "
      f"{np.exp(fit[2]) * fit_error[2]:.3f}")
print(f"Fit: a1 = {fit[3]:.4f}, a2 = {fit[4]:.5f}")
print(f"chi2 = {chi2:.1f} for {freedom} degrees of freedom; "
      f"without size dependence {chi2_flat:.1f}")
line = np.polyfit(disorders, difference, 1, w=1 / difference_error)
crossing = -line[1] / line[0]
assert abs(crossing - Wc) < 0.8
print(f"Straight-line estimate of the M=4 and M=8 crossing: W = {crossing:.2f} t")
large = M_all > 5
fit_large, cov_large = curve_fit(
    lambda data, w, c, a, b: scaling(data, w, nu, c, a, b),
    (W_all[large], M_all[large]), y_all[large], sigma=s_all[large],
    p0=[Wc, fit[2], fit[3], fit[4]], absolute_sigma=True, maxfev=20000)
large_error = np.sqrt(cov_large[0, 0])
assert abs(fit_large[0] - Wc) < 3 * large_error + 0.5
print(f"Without M=4, nu held: W_c = {fit_large[0]:.2f} +- {large_error:.2f} t")


# ---- hydrogenic donor pair; x = spacing / Bohr radius, effective Hartree units
def pair_integrals(x):
    S = (1 + x + x**2 / 3) * np.exp(-x)
    K1 = (1 + x) * np.exp(-x)
    J1 = 1 / x - (1 + 1 / x) * np.exp(-2 * x)
    return S, K1, J1


def hopping(x):
    S, K1, J1 = pair_integrals(x)
    return (K1 - S * J1) / (1 - S**2)


x = 4.0
s, ws = np.polynomial.laguerre.laggauss(30)
eta, we = np.polynomial.legendre.leggauss(40)
mu = 1 + s[:, None] / x
eta = eta[None, :]
weight = ws[:, None] * we[None, :] * np.exp(-x) / x * x**3 / 4 * (mu**2 - eta**2)
quadrature = (weight.sum(), (weight / (x * (mu + eta) / 2)).sum(),
              (weight * np.exp(-x * eta) / (x * (mu - eta) / 2)).sum())
assert np.allclose(quadrature, pair_integrals(x), rtol=1e-8)
repulsion = quad(lambda r: 4 * r**2 * np.exp(-2*r) * pair_integrals(r)[2],
                 1e-9, 40)[0]
assert abs(repulsion - 5 / 8) < 1e-6

permittivity, mass = 10.0, 0.4
hartree = 1000 * const.physical_constants["Hartree energy in eV"][0]
hartree *= mass / permittivity**2
bohr = 1e9 * const.physical_constants["Bohr radius"][0] * permittivity / mass
x_c = brentq(lambda x: 2 / (x * hopping(x)) - Wc, 3, 10)
spacing = x_c * bohr
density = (spacing * 1e-7) ** -3
t_meV = hartree * hopping(x_c)
coulomb = 1000 * const.e / (4*np.pi*const.epsilon_0*permittivity*spacing*1e-9)
assert abs(2 * coulomb / t_meV - Wc) < 1e-3 * Wc
print(f"Donor model input: permittivity {permittivity:.0f}, mass {mass:.1f} m_e")
print(f"Donor Bohr radius {bohr:.2f} nm, binding energy {hartree / 2:.1f} meV")
print(f"Critical spacing {spacing:.2f} nm = {x_c:.2f} Bohr radii")
print(f"Critical donor density {density:.2e} cm^-3")
print(f"Hopping {t_meV:.2f} meV, critical box width {Wc * t_meV:.1f} meV")

# ---- size of the neglected effects at this density
points = rng.random((20000, 3))
nearest = cKDTree(points, boxsize=1.0).query(points, k=2)[0][:, 1].mean()
nearest_factor = gamma_function(4 / 3) * (3 / (4 * np.pi)) ** (1 / 3)
assert abs(nearest * 20000 ** (1 / 3) - nearest_factor) < 0.01
U = repulsion * hartree
print(f"Unrelaxed on-site repulsion {U:.1f} meV = {U / t_meV:.1f} t; "
      f"clean band width {12 * t_meV:.1f} meV")
print(f"Random sites: mean nearest distance {nearest_factor * spacing:.2f} nm, "
      f"hopping there {hopping(nearest_factor * x_c) / hopping(x_c):.1f} t")
print(f"Second-neighbour hopping {hopping(np.sqrt(2)*x_c)/hopping(x_c):.2f} t")
for other in (0.3, 0.5):
    other_bohr = bohr * mass / other
    print(f"Critical density with mass {other:.1f} m_e: "
          f"{(x_c * other_bohr * 1e-7) ** -3:.2e} cm^-3")
kelvin = 1000 * const.k / const.e
print(f"kT at 300 K {300 * kelvin:.1f} meV; kT equals t at "
      f"{t_meV / kelvin:.0f} K")
print("ALL CHECKS PASSED")
```

It prints:

```
Clean bar E=7t, smallest gamma: QR 0.962424, formula 0.962424 per site
W=20t, M=4: gamma with q=10 0.573355, q=2 0.573355 per site
W=16.5t, M=4 middle pair: 0.4231, -0.4233 per site
Same bar, 4200 slices: gamma from QR 0.4232, Green function 0.4224 per site
Mean spacing ratio, 8x8x8 cubes: W=10t 0.531, W=40t 0.396
Spacing ratio of uncorrelated levels: 0.386
M=4: 10 bars per W, 40000 slices used, mean error of Lambda 0.7 %
M=6: 5 bars per W, 20000 slices used, mean error of Lambda 1.3 %
M=8: 2 bars per W, 8800 slices used, mean error of Lambda 2.2 %
W/t   Lambda(M=4)     Lambda(M=6)     Lambda(M=8)
  13  0.895 +- 0.008  1.001 +- 0.017  1.172 +- 0.030
  14  0.785 +- 0.007  0.845 +- 0.013  0.900 +- 0.027
  15  0.686 +- 0.005  0.724 +- 0.011  0.744 +- 0.018
  16  0.613 +- 0.005  0.633 +- 0.009  0.620 +- 0.013
  17  0.555 +- 0.004  0.548 +- 0.006  0.533 +- 0.012
  18  0.509 +- 0.003  0.478 +- 0.005  0.473 +- 0.010
  19  0.464 +- 0.003  0.437 +- 0.005  0.402 +- 0.008
  20  0.435 +- 0.003  0.393 +- 0.004  0.362 +- 0.006
Fit: W_c = 16.10 +- 0.12 t
Fit: nu = 1.45 +- 0.07
Fit: Lambda_c = 0.612 +- 0.008
Fit: a1 = -0.1406, a2 = 0.00727
chi2 = 18.6 for 19 degrees of freedom; without size dependence 427.2
Straight-line estimate of the M=4 and M=8 crossing: W = 16.62 t
Without M=4, nu held: W_c = 16.06 +- 0.32 t
Donor model input: permittivity 10, mass 0.4 m_e
Donor Bohr radius 1.32 nm, binding energy 54.4 meV
Critical spacing 6.26 nm = 4.74 Bohr radii
Critical donor density 4.07e+18 cm^-3
Hopping 2.86 meV, critical box width 46.0 meV
Unrelaxed on-site repulsion 68.0 meV = 23.8 t; clean band width 34.3 meV
Random sites: mean nearest distance 3.47 nm, hopping there 4.8 t
Second-neighbour hopping 0.20 t
Critical density with mass 0.3 m_e: 1.72e+18 cm^-3
Critical density with mass 0.5 m_e: 7.95e+18 cm^-3
kT at 300 K 25.9 meV; kT equals t at 33 K
ALL CHECKS PASSED
```
